# Slotboom-de Graaff band-gap narrowing in silicon at 1e19 per cubic centimetre: verification in Python

```python
"""
Result under test: the original Slotboom-de Graaff apparent gap narrowing
    dE = V1*(L + sqrt(L^2 + C)),  L = ln(N/N0),
and the intrinsic-density enhancement n_ie/n_i = exp(dE/(2 kT)).
N: ionized acceptor density (cm^-3); V1 (meV), N0 (cm^-3), C: constants
of the empirical fit; n_ie^2: equilibrium product of electron and hole
densities; kT: thermal energy (meV).
The fit constants are inputs. The tests concern the consequences of the fit,
using a parabolic two-band model with Fermi-Dirac statistics.
"""
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

V1, N0, C = 9.0, 1e17, 0.5
doping, temperature = 1e19, 300.0
ni_reference = 1e10
kT = 1e3 * k * temperature / e


def narrowing(density):
    log_ratio = np.log(density / N0)
    return V1 * (log_ratio + np.sqrt(log_ratio**2 + C))


L = np.log(doping / N0)
root_term = np.sqrt(L**2 + C)
dE = narrowing(doping)
pn_factor = np.exp(dE / kT)
ni_factor = np.exp(dE / (2 * kT))

# Closed form against the positive root of the quadratic.
positive_root = max(np.roots([1.0, -2 * L, -C]).real)
assert abs(V1 * positive_root - dE) < 1e-9

# Expansion for large L; the next term is of order V1*C^2/(8 L^3).
leading = 2 * V1 * L
correction_C = V1 * C / (2 * L)
assert abs(leading + correction_C - dE) < 0.005

# Analytic slope against a central difference in ln N.
slope = dE / root_term
h = 1e-4
slope_numeric = (narrowing(doping * np.exp(h))
                 - narrowing(doping * np.exp(-h))) / (2 * h)
assert abs(slope - slope_numeric) < 1e-5
power = slope / kT

# Two-band model: energies in meV, densities in cm^-3.
Nc, Nv, gap = 3e19, 2e19, 1100.0


def fermi_half(eta):
    """Normalized Fermi integral of order 1/2, with energy x = t^2."""
    value = quad(lambda t: t * t * expit(eta - t * t), 0, 8,
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    return 4 / np.sqrt(np.pi) * value


def equilibrium(acceptors, shift, conduction_share):
    """Solve neutrality p - n = acceptors after reducing the gap by shift."""
    Ec = gap - conduction_share * shift
    Ev = (1 - conduction_share) * shift

    def densities(mu):
        return (Nc * fermi_half((mu - Ec) / kT),
                Nv * fermi_half((Ev - mu) / kT))

    def charge(mu):
        n, p = densities(mu)
        return (p - n - acceptors) / (p + n + acceptors)

    mu = brentq(charge, -50.0, 900.0, xtol=1e-10)
    return densities(mu)


n_undoped, p_undoped = equilibrium(0.0, 0.0, 0.5)
ni2_model = n_undoped * p_undoped

# Size of the statistics correction: first-order formula and full solution.
stat_first = kT * doping / (2**1.5 * Nv)
eta = brentq(lambda x: Nv * fermi_half(x) / doping - 1, -5, 5, xtol=1e-12)
stat_full = kT * (eta - np.log(doping / Nv))
# The neglected second-order term is about 0.03 meV here.
assert abs(stat_first - stat_full) < 0.05

# The neutrality solution must reproduce the apparent narrowing.
apparent = []
for share in (0.0, 0.5, 1.0):
    n, p = equilibrium(doping, dE + stat_first, share)
    apparent.append(kT * np.log(n * p / ni2_model))
    assert abs(apparent[-1] - dE) < 0.05
    assert abs(np.sqrt(n * p / ni2_model) / ni_factor - 1) < 2e-3
    assert abs(n / (ni2_model / doping) / pn_factor - 1) < 3e-3
assert max(apparent) - min(apparent) < 1e-5

# Apparent value wrongly supplied to a Fermi-Dirac calculation.
n_wrong, p_wrong = equilibrium(doping, dE, 0.5)
pn_wrong = n_wrong * p_wrong / ni2_model
assert pn_wrong < pn_factor
assert abs(pn_wrong / (pn_factor * np.exp(-stat_first / kT)) - 1) < 3e-3

minority_plain = ni_reference**2 / doping
minority = pn_factor * minority_plain

print(f"Fit constant V1 = {V1:.1f} meV")
print(f"Fit constant N0 = {N0:.1e} cm^-3")
print(f"Fit constant C = {C:.1f} (dimensionless)")
print(f"Doping N = {doping:.1e} cm^-3")
print(f"Temperature T = {temperature:.0f} K")
print(f"Thermal energy kT = {kT:.3f} meV")
print(f"L = ln(N/N0) = {L:.5f} (dimensionless)")
print(f"L^2 + C = {L**2 + C:.4f} (dimensionless)")
print(f"sqrt(L^2 + C) = {root_term:.5f} (dimensionless)")
print(f"L + sqrt(L^2 + C) = {L + root_term:.5f} (dimensionless)")
print(f"Apparent narrowing dE = {dE:.2f} meV")
print(f"Apparent narrowing, converted = {dE / 1000:.4f} eV")
print(f"Leading term 2*V1*L = {leading:.2f} meV")
print(f"Next term V1*C/(2L) = {correction_C:.2f} meV")
print(f"dE/kT = {dE / kT:.4f} (dimensionless)")
print(f"dE/(2kT) = {dE / (2 * kT):.4f} (dimensionless)")
print(f"Enhancement n_ie/n_i = {ni_factor:.3f} (dimensionless)")
print(f"Enhancement n_ie^2/n_i^2 = {pn_factor:.2f} (dimensionless)")
print(f"Round reference n_i = {ni_reference:.1e} cm^-3")
print(f"Effective n_ie = {ni_factor * ni_reference:.3e} cm^-3")
print(f"Minority density, no narrowing = {minority_plain:.1f} cm^-3")
print(f"Minority density, with narrowing = {minority:.1f} cm^-3")
print(f"Slope d(dE)/d(ln N) = {slope:.2f} meV")
print(f"Local power s in n_ie^2 ~ N^s = {power:.3f} (dimensionless)")
print(f"Local power s-1 of minority density = {power - 1:.3f} (dimensionless)")
for density in (1e15, 1e17, 1e18, 1e19):
    value = narrowing(density)
    print(f"Table: N = {density:.0e} cm^-3, dE = {value:.2f} meV, "
          f"n_ie/n_i = {np.exp(value / (2 * kT)):.3f}")
print(f"Model Nc = {Nc:.1e} cm^-3")
print(f"Model Nv = {Nv:.1e} cm^-3")
print(f"Model undoped gap = {gap / 1000:.2f} eV")
print(f"Model reduced Fermi level eta = {eta:.4f} (dimensionless)")
print(f"Statistics correction, first order = {stat_first:.2f} meV")
print(f"Statistics correction, full = {stat_full:.2f} meV")
print(f"Model true narrowing, dE + full = {dE + stat_full:.2f} meV")
print(f"Model apparent narrowing from neutrality = {apparent[1]:.2f} meV")
print(f"pn factor if dE is used with Fermi-Dirac = {pn_wrong:.2f} "
      "(dimensionless)")
print("checks complete")
```

It prints:

```
Fit constant V1 = 9.0 meV
Fit constant N0 = 1.0e+17 cm^-3
Fit constant C = 0.5 (dimensionless)
Doping N = 1.0e+19 cm^-3
Temperature T = 300 K
Thermal energy kT = 25.852 meV
L = ln(N/N0) = 4.60517 (dimensionless)
L^2 + C = 21.7076 (dimensionless)
sqrt(L^2 + C) = 4.65914 (dimensionless)
L + sqrt(L^2 + C) = 9.26431 (dimensionless)
Apparent narrowing dE = 83.38 meV
Apparent narrowing, converted = 0.0834 eV
Leading term 2*V1*L = 82.89 meV
Next term V1*C/(2L) = 0.49 meV
dE/kT = 3.2252 (dimensionless)
dE/(2kT) = 1.6126 (dimensionless)
Enhancement n_ie/n_i = 5.016 (dimensionless)
Enhancement n_ie^2/n_i^2 = 25.16 (dimensionless)
Round reference n_i = 1.0e+10 cm^-3
Effective n_ie = 5.016e+10 cm^-3
Minority density, no narrowing = 10.0 cm^-3
Minority density, with narrowing = 251.6 cm^-3
Slope d(dE)/d(ln N) = 17.90 meV
Local power s in n_ie^2 ~ N^s = 0.692 (dimensionless)
Local power s-1 of minority density = -0.308 (dimensionless)
Table: N = 1e+15 cm^-3, dE = 0.49 meV, n_ie/n_i = 1.009
Table: N = 1e+17 cm^-3, dE = 6.36 meV, n_ie/n_i = 1.131
Table: N = 1e+18 cm^-3, dE = 42.40 meV, n_ie/n_i = 2.271
Table: N = 1e+19 cm^-3, dE = 83.38 meV, n_ie/n_i = 5.016
Model Nc = 3.0e+19 cm^-3
Model Nv = 2.0e+19 cm^-3
Model undoped gap = 1.10 eV
Model reduced Fermi level eta = -0.5176 (dimensionless)
Statistics correction, first order = 4.57 meV
Statistics correction, full = 4.54 meV
Model true narrowing, dE + full = 87.92 meV
Model apparent narrowing from neutrality = 83.41 meV
pn factor if dE is used with Fermi-Dirac = 21.11 (dimensionless)
checks complete
```
